# Margin notes on the decay of a majority-carrier space charge

**Conventions.** One kind of carrier with charge $q$ ($q=-e$ for electrons, $e>0$) and mass $m$ moves against a fixed, uniform background of opposite charge. In equilibrium the carrier density is $n_0$, the material is neutral, and there is no current, electric field or magnetic field. The permittivity $\varepsilon$ covers everything except the carriers and is constant, as is the momentum relaxation time $\tau_m$. Carriers are neither generated nor recombined unless a source is named. The disturbance is small, so terms of first order are kept. The space charge is $\rho=q(n-n_0)$, and a mode varies in time as $e^{st}$.

## Note 1. Beside "$\mathbf J=\sigma\mathbf E-D\nabla\rho$": a time derivative has been dropped

**Problem.** The mean carrier velocity $\mathbf v$ obeys

$$mn\left(\frac{\partial\mathbf v}{\partial t}+\mathbf v\cdot\nabla\mathbf v\right)=qn(\mathbf E+\mathbf v\times\mathbf B)-\nabla p-\frac{mn\mathbf v}{\tau_m},$$

where the pressure $p$ depends on $n$ alone and $p'(n_0)>0$. Find the linear law for the current and the condition under which it becomes the drift-diffusion law.

**Solution.** The quantities $\mathbf v$, $\mathbf E$, $\mathbf B$ and $n-n_0$ are all of first order. The terms $\mathbf v\cdot\nabla\mathbf v$, $\mathbf v\times\mathbf B$ and $(n-n_0)\mathbf E$ are products of two of them and drop out. With $\mathbf J=qn_0\mathbf v$ and $q\nabla p=p'(n_0)\nabla\rho$, multiplication by $q\tau_m/m$ gives

$$\tau_m\frac{\partial\mathbf J}{\partial t}+\mathbf J=\sigma\mathbf E-D\nabla\rho,\qquad \sigma=\frac{n_0q^2\tau_m}{m},\qquad D=\frac{p'(n_0)\,\tau_m}{m}.$$

The charge enters $\sigma$ as $q^2$, so the law reads the same for electrons and holes.

For a mode, the first term is $s\tau_m\mathbf J$. Dropping it requires $|s|\tau_m\ll1$. This is a condition on the answer: $s$ has to be found first and then compared with $1/\tau_m$.

## Note 2. Beside "the charge decays with $\varepsilon/\sigma$": each wavelength has its own rate

**Problem.** Use the drift-diffusion law to find the decay rate of a charge mode with wave number $k$. Which part of the result depends on $\tau_m$?

**Solution.** Continuity and Gauss's law are

$$\frac{\partial\rho}{\partial t}=-\nabla\cdot\mathbf J,\qquad \nabla\cdot\mathbf E=\frac{\rho}{\varepsilon}.$$

The divergence of the drift-diffusion law then yields

$$\frac{\partial\rho}{\partial t}=-\frac{\sigma}{\varepsilon}\rho+D\nabla^2\rho .$$

The field entered through its divergence, so its divergence-free part does not affect $\rho$. For $\rho\propto\cos(kx)\,e^{-\Gamma_kt}$ the Laplacian gives $-k^2$, and

$$\Gamma_k=\frac{1+k^2L_D^2}{\tau_d},\qquad \tau_d=\frac{\varepsilon}{\sigma},\qquad L_D^2=D\tau_d .$$

Drift contributes the 1 and diffusion the $k^2L_D^2$. The two contributions are equal at $kL_D=1$.

Insert $D$ and $\sigma$ from Note 1:

$$L_D^2=\frac{\varepsilon\,p'(n_0)}{n_0q^2}.$$

Here $\tau_m$ has cancelled. Scattering sets the time scale $\tau_d$ and leaves the length $L_D$ alone.

The same length governs a static profile. With $\rho\propto e^{-x/L_D}$ one has $D\nabla^2\rho=D\rho/L_D^2=\rho/\tau_d$, so the right side of the rate equation vanishes. Diffusion and drift then balance at every point.

## Note 3. Beside "the charge disappears": charge is conserved, so where is it?

**Problem.** A spherical Gaussian charge cloud with total charge $Q_0$ and width $a$ is placed in an unbounded conductor. Within drift-diffusion, find $\rho(r,t)$ and its integral over space. Reconcile the integral with charge conservation.

**Solution.** Write $\rho=e^{-t/\tau_d}u$. The rate equation of Note 2 becomes $\partial u/\partial t=D\nabla^2u$, whose Gaussian solution spreads with $w^2=a^2+2Dt$:

$$\rho(r,t)=\frac{Q_0\,e^{-t/\tau_d}}{(2\pi w^2)^{3/2}}\,e^{-r^2/2w^2}.$$

The Gaussian factor integrates to 1, so the integral of $\rho$ is $Q_0e^{-t/\tau_d}$. During one $\tau_d$ the squared width grows by $2D\tau_d=2L_D^2$.

To trace the missing charge, draw a closed surface $S$ around the cloud, far enough out that $\rho$ and $\nabla\rho$ vanish on it. Let $Q$ be the charge inside. Gauss's law fixes the outward current:

$$\oint_S\mathbf J\cdot d\mathbf A=\sigma\oint_S\mathbf E\cdot d\mathbf A=\frac{\sigma Q}{\varepsilon}=\frac{Q}{\tau_d}.$$

This current removes exactly what the interior loses. It flows through regions where $\rho=0$, because the field reaches beyond the cloud and moves the charged carriers there against the fixed background. In an unbounded medium the charge leaves to infinity. In an insulated finite body, $S$ can be drawn just below the body's surface, and the charge collects between $S$ and that surface. The shape of $S$ played no part.

## Note 4. Beside "include carrier inertia": one more power of $s$

**Problem.** Keep the time derivative from Note 1 and find the equation for $s$.

**Solution.** Take the divergence of the full current law and replace $\nabla\cdot\mathbf J$ by $-\partial\rho/\partial t$:

$$-\tau_m\frac{\partial^2\rho}{\partial t^2}-\frac{\partial\rho}{\partial t}=\frac{\rho}{\tau_d}-D\nabla^2\rho .$$

Divide by $-\tau_m$ and insert a mode of wave number $k$:

$$s^2+\frac{s}{\tau_m}+\omega_p^2\left(1+k^2L_D^2\right)=0,\qquad \omega_p^2=\frac{1}{\tau_d\tau_m}=\frac{n_0q^2}{\varepsilon m}.$$

Omitting $s^2$ returns $s=-\Gamma_k$.

The product $\tau_d\tau_m=1/\omega_p^2$ contains no scattering. At fixed density and mass, a longer $\tau_m$ therefore shortens $\tau_d$ by the same factor. A better conductor of this kind has a smaller $\varepsilon/\sigma$ and, at the same time, a current that takes longer to respond.

## Note 5. Beside "pure relaxation": the factor 4 and what it hides

**Problem.** When are both roots real? For $k\to0$, between which limits does the slower decay rate lie?

**Solution.** The roots are

$$s_\pm=\frac{-1\pm\sqrt{1-4(1+k^2L_D^2)\,\tau_m/\tau_d}}{2\tau_m}.$$

They are real if

$$\tau_d\ge4\tau_m\left(1+k^2L_D^2\right).$$

For $k\to0$ this is $\tau_d\ge4\tau_m$. The strict inequality gives two separate decay rates. Equality gives a double root $s=-1/(2\tau_m)$, which still does not oscillate.

The condition becomes stricter as $k$ grows. Even when $\tau_d>4\tau_m$, modes with

$$k^2L_D^2>\frac{\tau_d}{4\tau_m}-1$$

oscillate in this model.

For $k\to0$ and real roots, multiply the numerator and denominator of the slower rate by the conjugate sum:

$$-s_+=\frac{2}{\tau_d}\,\frac{1}{1+\sqrt{1-4\tau_m/\tau_d}} .$$

The square root falls from 1 to 0 as $\tau_m/\tau_d$ rises from 0 to $1/4$. The slower rate therefore rises from $1/\tau_d$ to $2/\tau_d$. To first order in $\tau_m/\tau_d$ it equals $(1+\tau_m/\tau_d)/\tau_d$. Inertia thus makes the late decay faster than the drift-diffusion rate.

## Note 6. Beside "otherwise it oscillates": the interior changes sign

**Problem.** Take $k\to0$ and $\tau_d<4\tau_m$. A charge density $\rho_0$ is present at $t=0$ while the current is zero. Find $\rho(t)$, the first instant of neutrality and the first extreme of opposite sign.

**Solution.** Zero current means $\dot\rho(0)=0$ by continuity. Set

$$\gamma=\frac{1}{2\tau_m},\qquad \Omega=\sqrt{\omega_p^2-\gamma^2}.$$

The roots are $-\gamma\pm i\Omega$, and the initial conditions select

$$\rho(t)=\rho_0e^{-\gamma t}\left(\cos\Omega t+\frac{\gamma}{\Omega}\sin\Omega t\right).$$

The envelope falls by a factor $e$ in $2\tau_m$, a time that does not contain $\tau_d$.

The bracket first vanishes where $\tan\Omega t=-\Omega/\gamma$, that is at

$$t_0=\frac{\pi-\arctan(\Omega/\gamma)}{\Omega}.$$

The derivative is

$$\dot\rho=-\rho_0\frac{\omega_p^2}{\Omega}e^{-\gamma t}\sin\Omega t .$$

It first returns to zero at $t=\pi/\Omega$, where $\rho=-\rho_0e^{-\pi\gamma/\Omega}$.

The charge $Q$ inside the surface $S$ of Note 3 follows the same curve. Integrating the full current law over $S$ gives $\tau_m\dot I+I=Q/\tau_d$ for the outward current $I=-\dot Q$. This is the oscillator equation for $Q$. The region outside $S$ in an insulated body gains $Q_0-Q$, which peaks at $Q_0(1+e^{-\pi\gamma/\Omega})$. That is more than the charge originally supplied.

## Note 7. Beside "so $\tau_d$ has lost its meaning": two integrals decide

**Problem.** For $k\to0$, any ratio $\tau_d/\tau_m$, and the initial conditions of Note 6, evaluate $\int_0^\infty\rho\,dt$ and $\int_0^\infty\rho^2dt$ without solving for $\rho$.

**Solution.** Both roots have negative real parts, so $\rho$ and $\dot\rho$ vanish at late times. Integrate

$$\ddot\rho+\frac{\dot\rho}{\tau_m}+\omega_p^2\rho=0$$

over all $t>0$. The first term gives 0 and the second $-\rho_0/\tau_m$. Hence

$$\int_0^\infty\rho\,dt=\frac{\rho_0}{\omega_p^2\tau_m}=\rho_0\tau_d .$$

Now multiply the equation by $\dot\rho$ and integrate:

$$\int_0^\infty\dot\rho^2dt=\frac{\omega_p^2\tau_m\rho_0^2}{2}.$$

Multiplying by $\rho$ instead, and integrating the first term by parts, gives

$$-\int_0^\infty\dot\rho^2dt-\frac{\rho_0^2}{2\tau_m}+\omega_p^2\int_0^\infty\rho^2dt=0 .$$

Combining the two results,

$$\int_0^\infty\rho^2dt=\frac{\rho_0^2}{2}\left(\tau_d+\tau_m\right).$$

The signed area is $\tau_d$ with or without inertia. The squared charge, which cannot cancel between half-cycles, lasts for a time set by the sum of $\tau_d$ and $\tau_m$. Drift-diffusion alone would give $\rho_0^2\tau_d/2$.

The signed area has a direct use. Let a steady source feed charge at a rate $g$ per volume. In the steady state $\partial\mathbf J/\partial t=0$, and for $k\to0$ continuity requires $g=\sigma\rho/\varepsilon$. The resulting charge density is $\rho=g\tau_d$, whether the free response oscillates or not.

## Note 8. Beside "in copper the charge is gone after $\varepsilon_0/\sigma$": the roots say otherwise

**Problem.** Model an insulated copper line as a free-electron gas with assumed density 8 × 10²² cm⁻³, assumed relaxation time 25 fs, assumed mass $m_e$ and assumed permittivity $\varepsilon_0$. Its pressure is assumed to be that of a degenerate free gas at zero temperature. A charge disturbance has a wavelength of 50 nm. Decide whether it relaxes or oscillates, and give its time scales. The results belong to this model.

**Solution.** First check that $k\to0$ may be used. Filling states up to the Fermi wave number $k_F$ gives

$$n_0=\frac{k_F^3}{3\pi^2},\qquad p=\frac{\hbar^2k_F^5}{15\pi^2m_e},\qquad p'(n_0)=\frac{dp/dk_F}{dn_0/dk_F}=\frac{\hbar^2k_F^2}{3m_e}.$$

Note 2 then yields $L_D=$ 0.0558 nm and $k^2L_D^2=$ 4.92 × 10⁻⁵. This is below one thousandth, so the 1 in $1+k^2L_D^2$ dominates and the pressure term is dropped from here on.

The conductivity is $\sigma=$ 5.64 × 10⁷ S/m. The remaining quantities follow from Notes 4 to 7.

| Quantity | Value |
|---|---|
| $\tau_d=\varepsilon_0/\sigma$ | 1.57 × 10⁻⁴ fs |
| $\tau_d/\tau_m$ | 6.28 × 10⁻⁶ |
| $\omega_p$ | 16.0 fs⁻¹ |
| Period $2\pi/\Omega$ | 0.394 fs |
| First neutrality $t_0$ | 0.0985 fs |
| Envelope time $2\tau_m$ | 50.0 fs |
| Cycles within $2\tau_m$ | 127 |

Pure relaxation would need $\tau_d/\tau_m\ge4$. The model falls far short of this, so the disturbance oscillates.

The time $\varepsilon_0/\sigma$ is not its decay time. The interior first becomes neutral after 627 times $\tau_d$, and then its charge reverses. If the disturbance is a cloud of total charge $Q_0$ inside a surface $S$ just below the line's own surface, the layer outside $S$ gains up to 2.00 $Q_0$ at the end of the first half-cycle. The oscillation then dies away with the envelope time $2\tau_m$.

The integral of $\rho^2$ is larger than the drift-diffusion value by the factor $1+\tau_m/\tau_d=$ 1.59 × 10⁵. The signed integral is still $\rho_0\tau_d$: the positive and negative half-cycles cancel down to that small remainder.

How far is the model from the boundary? Setting $\tau_d=4\tau_m$ at unchanged $\tau_m$ gives the density

$$n^*=\frac{\varepsilon_0m_e}{4e^2\tau_m^2},$$

which is 1.26 × 10¹⁷ cm⁻³. Alternatively, at unchanged density the relaxation time would have to fall to $1/(2\omega_p)=$ 0.0313 fs. Above that density, or above that relaxation time, the long-wavelength space charge of this electron gas oscillates. At or below either boundary it relaxes without oscillating.